# Vanishing Total Force in LAPW and the Origin of Drift Forces: test program

```python
# Result under test (Hartree atomic units).  LAPW model crystal: cubic cell, potential V = sum of
# Gaussian wells v_a(r-R_a), spheres of radius R, angular cut-off L, K = k+G, symmetric kinetic energy.
#  * H,S change only by phases under a rigid shift, so the exact forces sum to zero at any L.
#  * F_a = HF + Pulay + surface, surface = -occ*oint [h] n dS, h = |grad psi|^2/2+(V-eps)|psi|^2,
#    [X] = X(sphere side)-X(interstitial side).  Without it, sum F = occ*sum_a oint [h] n dS.
#  * Core correction -int rho_c grad V; cut at the sphere it leaves sum F = sum_a int_{r>R} rho_c grad V.
#  * Local xc energy: dE/dR_a = int_a v d(rho) + oint [f] n dS; a cell-fixed grid gives an egg-box force.
import numpy as np
from scipy.linalg import eigh
from scipy.signal import fftconvolve
from scipy.special import spherical_jn, eval_legendre
from scipy.constants import physical_constants as pc

alat, sig, R, occ, kmax, zcore, dl = 6.0, 1.4, 2.0, 2.0, 3.2, 1.0, 1e-4
depth = np.array([2.0, 2.6]); vol = alat**3; b = 2*np.pi/alat
pos0 = np.array([[0.4, 0.3, 0.2], [3.0, 3.2, 2.4]]); kfrac = np.array([0.11, 0.23, 0.31])
NT, LB = 70, 18
norm = np.linalg.norm
def vs(x): return "(" + ", ".join(f"{t:+.6e}" for t in x) + ")"
def igrid(n):
    r = np.arange(-n, n+1); return np.stack(np.meshgrid(r, r, r, indexing="ij"), -1)
def pwset(km):
    n = igrid(6).reshape(-1, 3); n = n[norm(b*(n+kfrac), axis=1) < km]; return n, b*(n+kfrac)
def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n); return lo+(hi-lo)*(x+1)/2, w*(hi-lo)/2
def angular(nt):
    ct, wt = gauss(nt, -1, 1); ph = np.pi*(np.arange(2*nt)+0.5)/nt; st = np.sqrt(1-ct**2)
    n = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)), np.outer(ct, np.ones(2*nt))], -1)
    return n.reshape(-1, 3), np.repeat(wt*np.pi/nt, 2*nt)
def vfour(a, G, pos):
    return -depth[a]*np.pi**1.5*sig**3/vol*np.exp(-(G**2).sum(-1)*sig**2/4-1j*(G@pos[a]))
def pot(x, pos, nim=1, grad=False):
    v = np.zeros(len(x)); g = np.zeros((2, 3, len(x)))
    for a in range(2):
        for T in alat*igrid(nim).reshape(-1, 3):
            d = x-pos[a]-T; e = -depth[a]*np.exp(-(d*d).sum(1)/sig**2); v += e
            if grad: g[a] += -2*d.T*e/sig**2
    return v, g
def vsph(a, pos, r):   # spherical average of V about atom a
    v = -depth[a]*np.exp(-r**2/sig**2)
    for c in range(2):
        d = norm(pos[c]+alat*igrid(2).reshape(-1, 3)-pos[a], axis=1); d = d[d > 1e-9][:, None]
        v = v-depth[c]*(sig**2/(4*r*d)*np.exp(-(r-d)**2/sig**2)*(-np.expm1(-4*r*d/sig**2))).sum(0)
    return v
def fd(fun, a, j):
    p = pos0.copy(); p[a, j] += dl; m = pos0.copy(); m[a, j] -= dl
    return (fun(p)-fun(m))/(2*dl)
def fdall(fun): return np.array([[fd(fun, a, j) for j in range(3)] for a in range(2)])
def lm(L):
    l = np.repeat(np.arange(L+1), 2*np.arange(L+1)+1); return l, np.arange((L+1)**2)-l*l-l
def solid(x, L):   # r^l Y_lm, index l*l+l+m
    S = np.zeros(((L+1)**2, len(x)), complex); r2 = (x*x).sum(1); S[0] = 1/np.sqrt(4*np.pi)
    for l in range(1, L+1):
        S[l*l+2*l] = -np.sqrt((2*l+1)/(2*l))*(x[:, 0]+1j*x[:, 1])*S[l*l-1]
        for m in range(l):
            t = x[:, 2]*S[l*l-l+m]
            if m < l-1: t = t-r2*np.sqrt(((l-1)**2-m*m)/(4*(l-1)**2-1))*S[(l-2)*(l-1)+m]
            S[l*l+l+m] = np.sqrt((4*l*l-1)/(l*l-m*m))*t
        for m in range(1, l+1): S[l*l+l-m] = (-1)**m*S[l*l+l+m].conj()
    return S

rr, wr = gauss(18, 0, R); nv, wv = angular(14); ns, ws = angular(20)
xloc = (rr[:, None, None]*nv[None]).reshape(-1, 3); wloc = np.outer(wr*rr**2, wv).ravel()
Ytest = solid(ns, 8); assert abs((Ytest.conj()*ws)@Ytest.T-np.eye(81)).max() < 1e-12
nG, K = pwset(kmax); Kn = norm(K, axis=1); lB, mB = lm(LB)
pref = 4*np.pi/np.sqrt(vol)*(1j**lB)[:, None]*solid(K/Kn[:, None], LB).conj()
VAL = pref*spherical_jn(lB[:, None], Kn*R); SLP = pref*Kn*spherical_jn(lB[:, None], Kn*R, True)
didx = tuple(np.moveaxis(nG[:, None]-nG[None]+6, -1, 0))
GV = b*igrid(8); GT = b*igrid(14); qR = norm(GT, axis=-1)*R
shape = 4*np.pi*R**3/vol*np.where(qR > 0, spherical_jn(1, qR)/np.maximum(qR, 1e-30), 1/3)
Eloc = np.exp(1j*xloc@K.T)/np.sqrt(vol); Esur = np.exp(1j*R*ns@K.T)/np.sqrt(vol)

def poly(C, s):
    W = np.vander(s, NT, increasing=True)
    return (W@C).T, (W[:, :-1]@(C[1:]*np.arange(1, NT)[:, None])).T
def radial(C, r):
    P, D = poly(C, r*r); l = np.arange(C.shape[1])[:, None]
    return r**l*P, l*r**(l-1.0)*P+2*r**(l+1)*D
cache = {}
def sphere(a, E, L):   # u_l = r^l P(r^2) and its energy derivative r^l Q(r^2) by power series
    if (a, E, L) in cache: return cache[(a, E, L)]
    w = -depth[a]*np.cumprod(np.r_[1.0, -1/(sig**2*np.arange(1, NT))]); w[0] -= E
    P = np.zeros((NT, L+1)); Q = np.zeros((NT, L+1)); P[0] = 1; ll = np.arange(L+1)
    for n in range(NT-1):
        den = (n+1)*(2*n+2*ll+3)
        P[n+1] = w[:n+1]@P[n::-1]/den; Q[n+1] = (w[:n+1]@Q[n::-1]-P[n])/den
    l, _ = lm(L); U = [radial(P, rr), radial(Q, rr)]; cen = (ll*(ll+1))[:, None]
    T = np.block([[np.diag((0.5*(x[1]*y[1]*rr**2+cen*x[0]*y[0])@wr)[l]) for y in U] for x in U])
    S = np.block([[np.diag(((x[0]*y[0]*rr**2)@wr)[l]) for y in U] for x in U])
    s = (xloc**2).sum(1); Sh = solid(xloc, L)
    g = np.vstack([poly(P, s)[0][l]*Sh, poly(Q, s)[0][l]*Sh])
    (up, dp), (uq, dq) = radial(P, np.array([R])), radial(Q, np.array([R])); det = up*dq-uq*dp
    v, sl = VAL[:len(l)], SLP[:len(l)]
    M = np.vstack([(v*dq[l]-sl*uq[l])/det[l], (sl*up[l]-v*dp[l])/det[l]])
    cache[(a, E, L)] = dict(P=P, Q=Q, T=T, S=S, g=g, M=M, L=L); return cache[(a, E, L)]
def state(sb, AB, x):   # value and analytic gradient inside a sphere
    l, m = lm(sb["L"]); n = len(l); s = (x*x).sum(1); S = solid(x, sb["L"])
    (P, dP), (Q, dQ) = poly(sb["P"], s), poly(sb["Q"], s); A, B = AB[:n, None], AB[n:, None]
    F = A*P[l]+B*Q[l]; rad = ((A*dP[l]+B*dQ[l])*S).sum(0); f = (2*l+1)/abs(2*l-1); out = []
    for c, sh in ((np.sqrt(f*(l*l-m*m)), 0), (np.sqrt(f*abs((l-m)*(l-m-1))), 1), (-np.sqrt(f*abs((l+m)*(l+m-1))), -1)):
        out.append((c[:, None]*F*S[np.where(c != 0, l*l-l+m+sh, 0)]).sum(0))
    g = np.array([(out[1]+out[2])/2, (out[1]-out[2])/2j, out[0]])+2*x.T*rad
    return (F*S).sum(0), g
def solve(pos, L, Es):
    th = -shape*(np.exp(-1j*GT@pos[0])+np.exp(-1j*GT@pos[1])); th[14, 14, 14] += 1
    S = th[8:21, 8:21, 8:21][didx]
    H = 0.5*(K@K.T)*S+fftconvolve(th, vfour(0, GV, pos)+vfour(1, GV, pos), "valid")[didx]; parts = []
    for a in range(2):
        sb = sphere(a, Es[a], L); M = sb["M"]*np.exp(1j*K@pos[a])
        h = sb["T"]+(sb["g"].conj()*(wloc*pot(xloc+pos[a], pos)[0]))@sb["g"].T
        Ha, Sa = M.conj().T@h@M, M.conj().T@sb["S"]@M; H = H+Ha; S = S+Sa; parts.append((sb, M, Ha, Sa))
    c = eigh(H, S, subset_by_index=[0, 0])[1][:, 0]
    return (c.conj()@H@c).real/(c.conj()@S@c).real, c, H, S, th, parts
fx = lambda rho: -0.75*(3/np.pi)**(1/3)*rho**(4/3)
def forces(pos, L, Es):
    eps, c, H, S, th, parts = solve(pos, L, Es)
    o = {k: np.zeros((2, 3)) for k in ("hf", "pul", "sur", "compact", "j0", "xvol", "xsur")}
    for a in range(2):
        for j in range(3):
            o["hf"][a, j] += occ*(c.conj()@fftconvolve(th, 1j*GV[..., j]*vfour(a, GV, pos), "valid")[didx]@c).real
        sb, M, Ha, Sa = parts[a]; AB = M@c; psi, g = state(sb, AB, xloc)
        V, gV = pot(xloc+pos[a], pos, grad=True); den = wloc*abs(psi)**2; o["hf"] += occ*gV@den
        ps, gs = state(sb, AB, R*ns); cp = c*np.exp(1j*K@pos[a]); pi_ = Esur@cp; gi = (Esur@(1j*K*cp[:, None])).T
        Vs = pot(R*ns+pos[a], pos)[0]; dS = ns.T*ws*R*R
        tm, ti = 0.5*(abs(gs)**2).sum(0), 0.5*(abs(gi)**2).sum(0); rm, ri = abs(ps)**2, abs(pi_)**2
        o["j0"][a] = occ*dS@(tm-ti-eps*(rm-ri)); o["sur"][a] = -o["j0"][a]-occ*dS@(Vs*(rm-ri))
        o["xsur"][a] = dS@(fx(occ*rm)-fx(occ*ri)); vx = -(3*occ*abs(psi)**2/np.pi)**(1/3)
        for j in range(3):
            e = dl*np.eye(3)[j]; hs = (state(sb, AB, xloc+e)[1]-state(sb, AB, xloc-e)[1])/(2*dl)
            ik = 2*(c.conj()@(Ha-eps*Sa)@(1j*K[:, j]*c)).real
            o["pul"][a, j] = -occ*(ik-2*(wloc@(0.5*(g.conj()*hs).sum(0)+(V-eps)*psi.conj()*g[j])).real)
            o["compact"][a, j] = -occ*(gV.sum(0)[j]@den+ik-dS[j]@(ti+(Vs-eps)*ri))
            o["xvol"][a, j] = 2*occ*(wloc@(vx*psi.conj()*((M@(1j*K[:, j]*c))@sb["g"]-g[j]))).real
    return eps, c, o
def shell_terms(eps, c, a):   # z part of occ*oint[grad^2/2-eps]n from the pair of shells (l,l+1)
    cp = c*np.exp(1j*K@pos0[a]); av, ap = VAL@cp, SLP@cp; t = np.zeros(LB)
    for l in range(LB):
        m = np.arange(-l, l+1); i, k = l*l+l+m, (l+1)*(l+2)+m
        C = np.sqrt(((l+1)**2-m*m)/((2*l+1)*(2*l+3)))
        t[l] = -occ*R*R*2*(C@(0.5*ap[k].conj()*ap[i]+(l*(l+2)/(2*R*R)-eps)*av[k].conj()*av[i])).real
    return t

print(f"cell edge {alat} bohr, R {R} bohr, well width {sig} bohr, depths {depth[0]}, {depth[1]} hartree")
print(f"positions {pos0.tolist()} bohr; k {kfrac.tolist()} (2pi/a); occupation {occ}")
print(f"nearest distance {norm(pos0[1]-pos0[0]):.4f} bohr; Kmax {kmax} 1/bohr; R*Kmax {R*kmax:.1f}; LAPWs {len(K)}")
nr, Kr = pwset(5.0); Gd = b*(nr[:, None]-nr[None]); vv = [vfour(a, Gd, pos0) for a in range(2)]
er, cr = eigh(np.diag(0.5*(Kr**2).sum(1))+vv[0]+vv[1], subset_by_index=[0, 0]); er = float(er[0]); cr = cr[:, 0]
Fr = np.array([[occ*(cr.conj()@(1j*Gd[..., j]*vv[a])@cr).real for j in range(3)] for a in range(2)])
print(f"plane-wave reference ({len(Kr)} waves): eps = energy parameter = {er:.6f} hartree")
print(f"plane-wave force on atom 1 {vs(Fr[0])} hartree/bohr")
Es = (er, er); t = np.array([0.37, -0.81, 0.55]); print(f"rigid shift t {t.tolist()} bohr")
for L in (1, 4):
    s0, s1 = solve(pos0, L, Es), solve(pos0+t, L, Es); ph = np.exp(-1j*(K[:, None]-K[None])@t)
    assert abs(s1[2]-ph*s0[2]).max() < 1e-10 and abs(s1[3]-ph*s0[3]).max() < 1e-10
    assert abs(s1[2]-s0[2]).max() > 1e-2 and abs(s1[0]-s0[0]) < 1e-11
    print(f"L={L}: eigenvalue change under shift {abs(s1[0]-s0[0]):.1e} hartree")
res = {}; drift = {}
print("valence drift = sum(HF+Pulay), hartree/bohr; z closed form for atom 1: all shells, first pair")
for L in (1, 2, 3, 4, 6, 8):
    eps, c, o = res[L] = forces(pos0, L, Es); full = o["hf"]+o["pul"]+o["sur"]
    drift[L] = (o["hf"]+o["pul"]).sum(0)
    assert norm(full.sum(0)) < 2e-7 and norm(drift[L]+o["sur"].sum(0)) < 2e-7
    assert abs(o["pul"]+o["sur"]-o["compact"]).max() < 2e-7
    for a in range(2): assert abs(shell_terms(eps, c, a)[L:].sum()-o["j0"][a, 2]) < 1e-9
    st = shell_terms(eps, c, 0)
    print(f"L={L}: eps {eps:.6f} hartree, |full sum| {norm(full.sum(0)):.1e}, |surface sum| {norm(o['sur'].sum(0)):.4e}")
    print(f"   drift {vs(drift[L])}; closed form {st[L:].sum():+.4e}, {st[L]:+.4e}")
    if L in (1, 4):
        Ffd = -occ*fdall(lambda p: solve(p, L, Es)[0]); assert abs(Ffd-full).max() < 2e-7
        for k in ("hf", "pul", "sur"): print(f"   {k}: atom1 {vs(o[k][0])} atom2 {vs(o[k][1])}")
        print(f"   finite difference: atom1 {vs(Ffd[0])} atom2 {vs(Ffd[1])}")
assert norm(drift[1]) > 2e-5 and norm(drift[4]) < norm(drift[1]) and norm(drift[8]) < 1e-2*norm(drift[1])
o8 = res[8][2]; F8 = o8["hf"]+o8["pul"]+o8["sur"]
assert abs(res[8][0]-er) < 1e-3 and abs(F8-Fr).max() < 1e-3
print(f"L=8 full force on atom 1 {vs(F8[0])} hartree/bohr")
# radial relaxation: energy parameters that follow the spherical potential at R
Epar = lambda p: tuple(0.3+float(vsph(a, p, np.array([R]))[0]) for a in range(2))
rel = [-occ*(fd(lambda p: solve(p, 1, Epar(p))[0], a, 0)-fd(lambda p: solve(p, 1, Epar(pos0))[0], a, 0)) for a in range(2)]
assert abs(rel[0]) > 1e-7 and abs(sum(rel)) < 0.02*abs(rel[0])
print(f"basis relaxation (L=1, E_l {Epar(pos0)[0]:.4f}, {Epar(pos0)[1]:.4f} hartree), x force {vs(rel)} hartree/bohr")
# LDA exchange at fixed coefficients, L=1
c1, o1 = res[1][1], res[1][2]
def ex(p):
    e = 0.0
    for a in range(2):
        sb = sphere(a, er, 1); cp = c1*np.exp(1j*K@p[a])
        e += wloc@(fx(occ*abs((sb["M"]@cp)@sb["g"])**2)-fx(occ*abs(Eloc@cp)**2))
    return e
xfd = fdall(ex); assert abs(xfd-o1["xvol"]-o1["xsur"]).max() < 5e-6 and abs(o1["xsur"]).max() > 2e-5
print(f"L=1 dEx/dR atom1: finite difference {vs(xfd[0])} hartree/bohr")
print(f"   volume {vs(o1['xvol'][0])}, surface {vs(o1['xsur'][0])}")
# egg-box force of a cell-fixed grid
def fgrid(N, sh):
    A = np.zeros((N, N, N), complex); np.add.at(A, tuple((nG % N).T), res[8][1]*np.exp(-1j*K@sh))
    return fx(occ*abs(np.fft.ifftn(A)*N**3)**2/vol)
egg = np.array([vol*(fgrid(6, dl*e).mean()-fgrid(6, -dl*e).mean())/(2*dl) for e in np.eye(3)])
ft = np.fft.fftn(fgrid(48, np.zeros(3)))/48**3; mm = 6*igrid(3).reshape(-1, 3)
eggf = vol*((-1j*b*mm.T)@ft[tuple((mm % 48).T)]).real
fine = np.array([vol*(fgrid(36, dl*e).mean()-fgrid(36, -dl*e).mean())/(2*dl) for e in np.eye(3)])
assert norm(egg) > 1e-7 and norm(egg-eggf) < 1e-3*norm(egg) and norm(fine) < 1e-2*norm(egg)
print(f"egg-box dEx/dt, 6^3 grid {vs(egg)}; aliasing sum {vs(eggf)} hartree/bohr")
print(f"egg-box |dEx/dt|, 36^3 grid {norm(fine):.1e} hartree/bohr")
# core shells: radial Galerkin solution in -zcore/r + spherical average of V
rmax = 8.0; nn = np.arange(40)[:, None]; rc, wc = gauss(140, 0, rmax)
bas = lambda r: eval_legendre(nn, 2*r/rmax-1)-eval_legendre(nn+2, 2*r/rmax-1)
B = bas(rc); dB = -(2*nn+3)*eval_legendre(nn+1, 2*rc/rmax-1)*2/rmax; Sc = (B*wc)@B.T
def core(a, p):
    H = 0.5*(dB*wc)@dB.T+(B*wc*(vsph(a, p, rc)-zcore/rc))@B.T
    c = eigh(H, Sc, subset_by_index=[0, 0])[1][:, 0]; return c@H@c/(c@Sc@c), c
cores = [core(a, pos0) for a in range(2)]; G = GV.reshape(-1, 3); Gn = norm(G, axis=1)
vb = [vfour(a, G, pos0) for a in range(2)]
def rhoG(hi, n):
    r, w = gauss(n, 0, hi); j0 = np.sinc(np.outer(Gn, r)/np.pi)
    return [np.exp(1j*G@pos0[a])*(j0@(occ*w*(cores[a][1]@bas(r))**2)) for a in range(2)]
hf = lambda f: np.array([((1j*G.T)@(vb[a]*(f[0]+f[1]))).real for a in range(2)])
corr = lambda f: np.array([-((1j*G.T)@((vb[0]+vb[1])*f[a])).real for a in range(2)])
fall, fin = rhoG(rmax, 140), rhoG(R, 40)
Fc = -occ*fdall(lambda p: core(0, p)[0]+core(1, p)[0])
assert abs(Fc-hf(fall)-corr(fall)).max() < 1e-7 and norm(Fc.sum(0)) < 1e-7
cdrift = (hf(fall)+corr(fin)).sum(0); rt, wt = gauss(24, R, 7.0); tail = np.zeros(3)
for a in range(2):
    x = pos0[a]+(rt[:, None, None]*ns[None]).reshape(-1, 3)
    tail += pot(x, pos0, 2, True)[1].sum(0)@np.outer(occ*wt*(cores[a][1]@bas(rt))**2/(4*np.pi), ws).ravel()
assert norm(cdrift) > 1e-5 and norm(cdrift-tail) < 1e-7
ri_, wi_ = gauss(40, 0, R)
Fcut = -fdall(lambda p: sum(occ*wi_@((cores[a][1]@bas(ri_))**2*vsph(a, p, ri_)) for a in range(2)))
assert abs(Fcut-hf(fin)-corr(fin)).max() < 1e-7 and norm(Fcut.sum(0)) < 1e-7 and abs(Fcut-Fc).max() > 1e-5
i0 = np.argmin(Gn)
print(f"core: extra charge {zcore}; levels {cores[0][0]:.6f}, {cores[1][0]:.6f} hartree")
print(f"core leakage {occ-fin[0][i0].real:.5f}, {occ-fin[1][i0].real:.5f} electrons")
print(f"core HF: atom1 {vs(hf(fall)[0])} atom2 {vs(hf(fall)[1])} hartree/bohr")
print(f"core correction, all space: atom1 {vs(corr(fall)[0])} atom2 {vs(corr(fall)[1])}")
print(f"core correction, sphere: atom1 {vs(corr(fin)[0])} atom2 {vs(corr(fin)[1])}")
print(f"core finite difference atom1 {vs(Fc[0])}; tail dropped consistently {vs(Fcut[0])}")
print(f"core drift {vs(cdrift)}; tail quadrature {vs(tail)} hartree/bohr")
scan = [norm((hf(fall)+corr(rhoG(x, 40))).sum(0)) for x in (1.6, 2.0, 2.2)]; assert scan[2] < scan[0]
print(f"|core drift| at R = 1.6, 2.0, 2.2 bohr: {vs(scan)} hartree/bohr")
tot = drift[4]+cdrift; conv = pc["Hartree energy in eV"][0]/(pc["Bohr radius"][0]*1e10)
print(f"total drift at L=4 {vs(tot)}, norm {norm(tot):.4e} hartree/bohr = {norm(tot)*conv:.4e} eV/angstrom")
print(f"|valence drift| L=1 {norm(drift[1])*conv:.4e}, L=4 {norm(drift[4])*conv:.4e}; |core| {norm(cdrift)*conv:.4e} eV/angstrom")
print("finished without a failed check")
```

Printed output:

```
cell edge 6.0 bohr, R 2.0 bohr, well width 1.4 bohr, depths 2.0, 2.6 hartree
positions [[0.4, 0.3, 0.2], [3.0, 3.2, 2.4]] bohr; k [0.11, 0.23, 0.31] (2pi/a); occupation 2.0
nearest distance 4.4733 bohr; Kmax 3.2 1/bohr; R*Kmax 6.4; LAPWs 119
plane-wave reference (453 waves): eps = energy parameter = -0.683055 hartree
plane-wave force on atom 1 (+8.783835e-03, +2.749751e-03, +1.434512e-02) hartree/bohr
rigid shift t [0.37, -0.81, 0.55] bohr
L=1: eigenvalue change under shift 3.3e-16 hartree
L=4: eigenvalue change under shift 5.6e-16 hartree
valence drift = sum(HF+Pulay), hartree/bohr; z closed form for atom 1: all shells, first pair
L=1: eps -0.684895 hartree, |full sum| 1.6e-11, |surface sum| 8.3176e-03
   drift (-6.038968e-03, -1.993994e-03, -5.360700e-03); closed form -6.9266e-03, -2.5640e-03
   hf: atom1 (+8.839224e-03, +2.708200e-03, +1.450524e-02) atom2 (-1.295629e-02, -3.965307e-03, -1.874568e-02)
   pul: atom1 (-1.559136e-03, -7.582681e-04, -1.258650e-03) atom2 (-3.627669e-04, +2.138110e-05, +1.383957e-04)
   sur: atom1 (+6.242222e-03, +2.025927e-03, +5.601685e-03) atom2 (-2.032540e-04, -3.193284e-05, -2.409852e-04)
   finite difference: atom1 (+1.352231e-02, +3.975859e-03, +1.884827e-02) atom2 (-1.352231e-02, -3.975859e-03, -1.884827e-02)
L=2: eps -0.683791 hartree, |full sum| 1.4e-11, |surface sum| 4.5795e-03
   drift (-3.316438e-03, -7.778324e-04, -3.060799e-03); closed form -3.7552e-03, -1.5240e-03
L=3: eps -0.683252 hartree, |full sum| 2.2e-11, |surface sum| 2.1843e-03
   drift (-1.343834e-03, -5.530074e-04, -1.630737e-03); closed form -1.8523e-03, -1.1068e-03
L=4: eps -0.683049 hartree, |full sum| 1.3e-11, |surface sum| 7.5138e-04
   drift (-4.511020e-04, -1.812496e-04, -5.729147e-04); closed form -6.2702e-04, -4.5481e-04
   hf: atom1 (+8.822784e-03, +2.761124e-03, +1.437384e-02) atom2 (-9.101539e-03, -2.869084e-03, -1.461725e-02)
   pul: atom1 (-3.144563e-04, -1.273147e-04, -4.177362e-04) atom2 (+1.421091e-04, +5.402454e-05, +8.823424e-05)
   sur: atom1 (+4.641081e-04, +1.868774e-04, +5.816063e-04) atom2 (-1.300617e-05, -5.627728e-06, -8.691592e-06)
   finite difference: atom1 (+8.972436e-03, +2.820687e-03, +1.453771e-02) atom2 (-8.972436e-03, -2.820687e-03, -1.453771e-02)
L=6: eps -0.682994 hartree, |full sum| 2.1e-12, |surface sum| 7.2940e-05
   drift (-5.413998e-05, -1.356999e-05, -4.695674e-05); closed form -5.0530e-05, -3.3492e-05
L=8: eps -0.682989 hartree, |full sum| 2.0e-12, |surface sum| 7.2052e-06
   drift (-4.645141e-06, -1.323862e-06, -5.346447e-06); closed form -5.7003e-06, -4.6714e-06
L=8 full force on atom 1 (+8.797770e-03, +2.759417e-03, +1.436775e-02) hartree/bohr
basis relaxation (L=1, E_l 0.0265, -0.0483 hartree), x force (+6.108646e-03, -6.108646e-03) hartree/bohr
L=1 dEx/dR atom1: finite difference (+3.045550e-04, +7.269300e-05, +3.000133e-04) hartree/bohr
   volume (-2.562056e-04, -7.585715e-05, -1.588956e-04), surface (+5.607605e-04, +1.485500e-04, +4.589079e-04)
egg-box dEx/dt, 6^3 grid (-4.412519e-06, +3.910240e-04, +3.347880e-04); aliasing sum (-4.412520e-06, +3.910241e-04, +3.347880e-04) hartree/bohr
egg-box |dEx/dt|, 36^3 grid 2.3e-13 hartree/bohr
core: extra charge 1.0; levels -1.641054, -2.043796 hartree
core leakage 0.05212, 0.03032 electrons
core HF: atom1 (+3.144694e-03, +1.011016e-03, +3.712321e-03) atom2 (-4.893693e-03, -1.545967e-03, -5.926016e-03) hartree/bohr
core correction, all space: atom1 (+4.893693e-03, +1.545967e-03, +5.926016e-03) atom2 (-3.144694e-03, -1.011016e-03, -3.712321e-03)
core correction, sphere: atom1 (+3.914639e-03, +1.273608e-03, +4.514194e-03) atom2 (-2.720549e-03, -8.921903e-04, -3.110487e-03)
core finite difference atom1 (+8.038387e-03, +2.556983e-03, +9.638337e-03); tail dropped consistently (+6.635188e-03, +2.165798e-03, +7.624681e-03)
core drift (-5.549103e-04, -1.535328e-04, -8.099884e-04); tail quadrature (-5.549101e-04, -1.535328e-04, -8.099879e-04) hartree/bohr
|core drift| at R = 1.6, 2.0, 2.2 bohr: (+1.679906e-03, +9.937701e-04, +7.061537e-04) hartree/bohr
total drift at L=4 (-1.006012e-03, -3.347825e-04, -1.382903e-03), norm 1.7426e-03 hartree/bohr = 8.9607e-02 eV/angstrom
|valence drift| L=1 4.2771e-01, L=4 3.8638e-02; |core| 5.1102e-02 eV/angstrom
finished without a failed check
```
